# Frost diagrams, convex hulls and Pourbaix boundaries at fixed pH: verification in Python

```python
"""Frost diagram, lower convex hull and Pourbaix boundaries at fixed pH.

Result under test: with N = oxidation state and y = Gibbs energy of formation
per metal atom divided by F (from metal, water, H+ at the given pH, electrons
at the standard hydrogen electrode, SHE), the species stable over an interval
of potential E are the vertices of the lower convex hull of the points (N, y),
and the boundary potentials are the slopes of the hull edges.
Symbols: a = activity of each dissolved metal species, k = RT ln(10)/F,
h = protons released per metal atom, mu = standard Gibbs energy of formation.
Copper data are rough, rounded values in J/mol and J/(mol K).
"""
import numpy as np
from scipy.constants import R, physical_constants
from scipy.optimize import brentq, fsolve, linprog

F = physical_constants["Faraday constant"][0]
T0 = 298.15
A = 1e-4
K = R * T0 * np.log(10) / F
MU_WATER = -240e3
S_METAL, S_WATER, S_HALF_H2 = 33.0, 70.0, 65.0

# name: (metal atoms, O, H, charge, mu in J/mol, dissolved?, entropy J/(mol K))
SPECIES = {
    "Cu":   (1, 0, 0, 0, 0.0, 0, 33.0),
    "Cu+":  (1, 0, 0, 1, 50e3, 1, 40.0),
    "Cu2+": (1, 0, 0, 2, 65e3, 1, -100.0),
    "Cu2O": (2, 1, 0, 0, -150e3, 0, 93.0),
    "CuO":  (1, 1, 0, 0, -130e3, 0, 43.0),
}


def reaction_energy(name, E, pH, T=T0, activity=A):
    """Formation energy per metal atom / F (V), from a balanced half-reaction.

    Conservation of metal, O, H and charge fixes the amounts of metal, water,
    H+ and electrons consumed; electrons carry the energy -F*E.
    """
    m, n_o, n_h, z, mu, dissolved, S = SPECIES[name]
    balance = np.array([[1, 0, 0, 0], [0, 1, 0, 0],
                        [0, 2, 1, 0], [0, 0, 1, -1]], float)
    c_metal, c_water, c_proton, c_electron = np.linalg.solve(
        balance, np.array([m, n_o, n_h, z], float))
    dT = T - T0
    product = mu - S * dT + dissolved * R * T * np.log(activity)
    reactants = (c_metal * (-S_METAL * dT)
                 + c_water * (MU_WATER - S_WATER * dT)
                 + c_proton * (-R * T * np.log(10) * pH)
                 + c_electron * (-F * E - S_HALF_H2 * dT))
    return (product - reactants) / (m * F)


def state_and_protons(name):
    m, n_o, n_h, z = SPECIES[name][:4]
    return (2 * n_o - n_h + z) / m, (2 * n_o - n_h) / m


def frost_ordinate(name, pH):
    """Derived closed formula for the ordinate y in volts."""
    m, n_o, _, _, mu, dissolved, _ = SPECIES[name]
    h = state_and_protons(name)[1]
    return ((mu + dissolved * R * T0 * np.log(A) - n_o * MU_WATER) / (m * F)
            - K * h * pH)


def frost_points(pH):
    return [(state_and_protons(s)[0], frost_ordinate(s, pH), s)
            for s in SPECIES]


def lower_hull(points):
    """Strict vertices of the lower hull, found by turning direction."""
    lowest = {}
    for p in points:
        if p[0] not in lowest or p[1] < lowest[p[0]][1]:
            lowest[p[0]] = p
    hull = []
    for p in sorted(lowest.values(), key=lambda q: q[0]):
        while len(hull) > 1:
            u, v = hull[-2], hull[-1]
            turn = (v[0]-u[0])*(p[1]-u[1]) - (v[1]-u[1])*(p[0]-u[0])
            if turn > 1e-10:
                break
            hull.pop()
        hull.append(p)
    return hull


def edge_slopes(hull):
    return np.array([(q[1]-p[1])/(q[0]-p[0]) for p, q in zip(hull, hull[1:])])


def scan_domains(pH):
    """Stable species versus E by direct minimization, no hull involved."""
    names = list(SPECIES)
    grid = np.arange(-1.5, 1.5, 0.0005) + 0.000137
    best = np.argmin([reaction_energy(s, grid, pH) for s in names], axis=0)
    order, limits = [names[best[0]]], []
    for i in np.flatnonzero(np.diff(best)):
        s, t = names[best[i]], names[best[i+1]]
        limits.append(brentq(lambda E: reaction_energy(s, E, pH)
                             - reaction_energy(t, E, pH), grid[i], grid[i+1]))
        order.append(t)
    return order, np.array(limits)


def show(values, digits=4):
    return ", ".join(f"{v:.{digits}f}" for v in values)


# General test: random diagrams, potential scan against hull geometry.
rng = np.random.default_rng(4)
step = 0.001
grid = np.arange(-5, 5, step) + 0.000317
omitted, diagrams = 0, 300
for _ in range(diagrams):
    states = np.arange(8)
    y = rng.integers(-20, 21, 8) / 10
    best = np.argmin(y[:, None] - states[:, None] * grid, axis=0)
    changes = np.flatnonzero(np.diff(best))
    winners = [best[0]] + [best[i+1] for i in changes]
    hull = lower_hull([(int(n), v, int(n)) for n, v in zip(states, y)])
    assert winners == [p[2] for p in hull]
    assert np.all(np.abs(grid[changes] + step/2 - edge_slopes(hull)) < step)
    omitted += 8 - len(hull)
assert omitted > 0

# A point inside an edge ties at one potential and wins nowhere.
line_y = np.array([0.0, 0.5, 1.0])
line_n = np.arange(3)
assert np.ptp(line_y - 0.5 * line_n) < 1e-14
for E in (0.499, 0.501):
    assert np.argmin(line_y - E * line_n) != 1
assert len(lower_hull(list(zip(line_n, line_y, line_n)))) == 2

print(f"Random diagrams tested: {diagrams}; states that are not hull vertices: {omitted}")
print(f"T = {T0} K; dissolved activity a = {A:.0e}; k = {K:.5f} V per pH")
print("Rough input mu (kJ/mol): " + ", ".join(
    f"{s} {v[4]/1e3:.0f}" for s, v in SPECIES.items())
    + f", H2O {MU_WATER/1e3:.0f}")

hulls = {}
for pH in (3.0, 5.0, 9.0):
    points = frost_points(pH)
    for n, y, s in points:
        assert abs(y - reaction_energy(s, 0.0, pH)) < 1e-12
        assert abs(reaction_energy(s, 0.3, pH) - (y - 0.3*n)) < 1e-12
    hull = hulls[pH] = lower_hull(points)
    slopes = edge_slopes(hull)
    order, limits = scan_domains(pH)
    assert order == [p[2] for p in hull]
    assert np.allclose(limits, slopes, atol=1e-9)
    # Reversible-hydrogen scale: same vertices, slopes moved by k*pH.
    sheared = lower_hull([(n, y + n*K*pH, s) for n, y, s in points])
    assert [p[2] for p in sheared] == order
    assert np.allclose(edge_slopes(sheared), limits + K*pH, atol=1e-9)
    # Closed system: cheapest mixture at fixed mean oxidation state.
    for mean in (0.5, 1.5):
        mix = linprog([p[1] for p in points],
                      A_eq=[[1]*len(points), [p[0] for p in points]],
                      b_eq=[1, mean], method="highs")
        assert mix.success
        on_hull = np.interp(mean, [p[0] for p in hull], [p[1] for p in hull])
        edge = np.searchsorted([p[0] for p in hull], mean) - 1
        assert abs(mix.fun - on_hull) < 1e-8
        assert abs(mix.eqlin.marginals[1] - limits[edge]) < 1e-7
    h2_line, o2_line = -K*pH, -MU_WATER/(2*F) - K*pH
    assert np.all((limits > h2_line) & (limits < o2_line))
    print(f"pH {pH:.0f}: y (V): " + ", ".join(
        f"{s} {y:.4f}" for n, y, s in points))
    print("  hull vertices: " + ", ".join(p[2] for p in hull))
    print(f"  edge slopes (V vs SHE): {show(slopes)}")
    print(f"  boundaries from scan (V vs SHE): {show(limits)}")
    print(f"  water window (V vs SHE): {h2_line:.3f} to {o2_line:.3f}")

# Disproportionation at pH 3 and the meaning of the height above the hull.
y1, y2 = frost_ordinate("Cu+", 3), frost_ordinate("Cu2+", 3)
height = y1 - np.interp(1, [p[0] for p in hulls[3.0]],
                        [p[1] for p in hulls[3.0]])
ln_a1 = brentq(lambda q: 2*reaction_energy("Cu+", 0, 3, activity=np.exp(q))
               - reaction_energy("Cu2+", 0, 3) - reaction_energy("Cu", 0, 3),
               -40, 0)
a1_formula = A * np.exp(-F * height / (R * T0))
assert height > 0 and abs(np.exp(ln_a1) / a1_formula - 1) < 1e-8
print(f"pH 3 step potentials 0/+1 and +1/+2 (V): {y1:.4f}, {y2-y1:.4f}")
print(f"Height of Cu+ above hull at pH 3: {height:.4f} V")
print(f"Cu+ activity beside Cu and Cu2+: mass action {np.exp(ln_a1):.3e}, "
      f"height formula {a1_formula:.3e}")

# pH at which Cu2O joins the hull, and at which CuO replaces Cu2+.
join = (2*frost_ordinate("Cu2O", 0) - frost_ordinate("Cu2+", 0)) / (2*K)
triple = fsolve(lambda v: [
    reaction_energy("Cu2O", v[0], v[1]) - reaction_energy("Cu", v[0], v[1]),
    reaction_energy("Cu2+", v[0], v[1]) - reaction_energy("Cu", v[0], v[1])],
    [0.1, 5.0])
assert abs(triple[1] - join) < 1e-7
assert "Cu2O" not in scan_domains(join - 0.02)[0]
assert "Cu2O" in scan_domains(join + 0.02)[0]
swap = (frost_ordinate("CuO", 0) - frost_ordinate("Cu2+", 0)) / (2*K)
swap_direct = brentq(lambda p: reaction_energy("CuO", 0.4, p)
                     - reaction_energy("Cu2+", 0.4, p), 0, 14)
assert abs(swap - swap_direct) < 1e-8
assert scan_domains(swap - 0.02)[0][-1] == "Cu2+"
assert scan_domains(swap + 0.02)[0][-1] == "CuO"
print(f"Cu2O joins hull at pH {join:.3f}, E = {triple[0]:.4f} V vs SHE")
print(f"CuO replaces Cu2+ (vertical line) at pH {swap:.3f}")

# Slope of the Cu2O/Cu2+ boundary against pH.
measured = (scan_domains(5.1)[1][1] - scan_domains(4.9)[1][1]) / 0.2
(n_i, h_i), (n_j, h_j) = state_and_protons("Cu2O"), state_and_protons("Cu2+")
predicted = -K * (h_j - h_i) / (n_j - n_i)
assert abs(measured - predicted) < 1e-8
print(f"Cu2O/Cu2+ boundary: dE/dpH scan {measured:.5f}, "
      f"formula {predicted:.5f} V per pH")

# Sizes of neglected effects, with rough parameters.
base = edge_slopes(hulls[9.0])
print("Neglected effects, rough sizes:")
pKa, total_ammonia, beta_one, beta_two = 9.0, 0.1, 1e11, 1e13
free = total_ammonia / (1 + 10**(pKa - 9.0))
gain_one = R*T0/F * np.log(beta_one * free**2)
gain_two = R*T0/F * np.log(beta_two * free**4)
with_ammonia = lower_hull(frost_points(9.0) + [
    (1.0, frost_ordinate("Cu+", 9) - gain_one, "Cu(NH3)2+"),
    (2.0, frost_ordinate("Cu2+", 9) - gain_two, "Cu(NH3)4 2+")])
assert not {"Cu2O", "CuO"} & {p[2] for p in with_ammonia}
print(f"  ammonia: total {total_ammonia} mol/L, free {free:.3f} mol/L, "
      f"pKa {pKa:.0f}")
print(f"  rough stability constants: Cu(I) {beta_one:.0e}, "
      f"Cu(II) {beta_two:.0e}")
print(f"  ordinates lowered by (V): Cu(I) {gain_one:.3f}, "
      f"Cu(II) {gain_two:.3f}")
print("  pH 9 vertices with ammonia: " + ", ".join(
    p[2] for p in with_ammonia))
print(f"  pH 9 slopes with ammonia (V vs SHE): "
      f"{show(edge_slopes(with_ammonia), 3)}")

T_warm = 323.15
warm = lower_hull([(state_and_protons(s)[0],
                    reaction_energy(s, 0.0, 9.0, T=T_warm), s)
                   for s in SPECIES])
assert [p[2] for p in warm] == [p[2] for p in hulls[9.0]]
print(f"  pad at {T_warm} K, pH 9: edge shifts (mV): "
      f"{show(1e3*(edge_slopes(warm) - base), 1)}")

excess = 10e3
fresh = lower_hull([(n, y + (excess/F if s == "CuO" else 0), s)
                    for n, y, s in frost_points(9.0)])
print(f"  fresh hydroxide, {excess/1e3:.0f} kJ/mol above CuO, pH 9: "
      f"edge shifts (mV): {show(1e3*(edge_slopes(fresh) - base), 1)}")

ionic = 0.1
log_gamma = -0.51 * 4 * (np.sqrt(ionic)/(1 + np.sqrt(ionic)) - 0.3*ionic)
print(f"  Davies, acidic bath, ionic strength {ionic} mol/kg: Cu2+ coefficient "
      f"{10**log_gamma:.3f}, Cu/Cu2+ edge {1e3*K*log_gamma/2:.1f} mV")
rounding = 5e3
print(f"  {rounding/1e3:.0f} kJ/mol error in mu(Cu2O): Cu/Cu2O edge "
      f"{1e3*rounding/(2*F):.1f} mV")
print("no test failed")
```

Output:

```
Random diagrams tested: 300; states that are not hull vertices: 1274
T = 298.15 K; dissolved activity a = 1e-04; k = 0.05916 V per pH
Rough input mu (kJ/mol): Cu 0, Cu+ 50, Cu2+ 65, Cu2O -150, CuO -130, H2O -240
pH 3: y (V): Cu 0.0000, Cu+ 0.2816, Cu2+ 0.4370, Cu2O 0.2889, CuO 0.7851
  hull vertices: Cu, Cu2+
  edge slopes (V vs SHE): 0.2185
  boundaries from scan (V vs SHE): 0.2185
  water window (V vs SHE): -0.177 to 1.066
pH 5: y (V): Cu 0.0000, Cu+ 0.2816, Cu2+ 0.4370, Cu2O 0.1706, CuO 0.5485
  hull vertices: Cu, Cu2O, Cu2+
  edge slopes (V vs SHE): 0.1706, 0.2664
  boundaries from scan (V vs SHE): 0.1706, 0.2664
  water window (V vs SHE): -0.296 to 0.948
pH 9: y (V): Cu 0.0000, Cu+ 0.2816, Cu2+ 0.4370, Cu2O -0.0660, CuO 0.0752
  hull vertices: Cu, Cu2O, CuO
  edge slopes (V vs SHE): -0.0660, 0.1412
  boundaries from scan (V vs SHE): -0.0660, 0.1412
  water window (V vs SHE): -0.532 to 0.711
pH 3 step potentials 0/+1 and +1/+2 (V): 0.2816, 0.1555
Height of Cu+ above hull at pH 3: 0.0631 V
Cu+ activity beside Cu and Cu2+: mass action 8.593e-06, height formula 8.593e-06
Cu2O joins hull at pH 4.190, E = 0.2185 V vs SHE
CuO replaces Cu2+ (vertical line) at pH 5.942
Cu2O/Cu2+ boundary: dE/dpH scan 0.05916, formula 0.05916 V per pH
Neglected effects, rough sizes:
  ammonia: total 0.1 mol/L, free 0.050 mol/L, pKa 9
  rough stability constants: Cu(I) 1e+11, Cu(II) 1e+13
  ordinates lowered by (V): Cu(I) 0.497, Cu(II) 0.461
  pH 9 vertices with ammonia: Cu, Cu(NH3)2+, Cu(NH3)4 2+
  pH 9 slopes with ammonia (V vs SHE): -0.215, 0.191
  pad at 323.15 K, pH 9: edge shifts (mV): -55.9, -51.5
  fresh hydroxide, 10 kJ/mol above CuO, pH 9: edge shifts (mV): 0.0, 103.6
  Davies, acidic bath, ionic strength 0.1 mol/kg: Cu2+ coefficient 0.372, Cu/Cu2+ edge -12.7 mV
  5 kJ/mol error in mu(Cu2O): Cu/Cu2O edge 25.9 mV
no test failed
```
